# Drift current in a shorted trap-free electret from its electrode fields: test program

```python
"""Unipolar drift current in a shorted, trap-free electret film.

Result under test, for positive carriers and current positive towards +x:
    J = eps*mu/(2*L) * (E(L)^2 - E(0)^2),
and J = 0 at all times for a mirror-symmetric initial charge profile.
L: thickness, eps: permittivity, mu: mobility, E: field just inside the film,
rho: charge density, Q: charge per area, J: current density.
The independent road is a set of discrete charged sheets that drift in their
own field; the passed charge is displacement plus crossing charge at a plane.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid

# Chosen model parameters
L = 25e-6
depth = 10e-6
Q = 5e-4
eps_rel = 2.1
mu = 1e-14
temperature = 350.0
hop_length = 1e-9
background_sigma = 1e-16
rough_breakdown = 1e8

eps = eps_rel * const.epsilon_0
thermal_voltage = const.k * temperature / const.e
diffusivity = mu * thermal_voltage
rho0 = Q / depth
tau = eps / (mu * rho0)

PA_CM2 = 1e8      # A/m^2 to pA/cm^2
NC_CM2 = 1e5      # C/m^2 to nC/cm^2
MV_CM = 1e-8      # V/m to MV/cm


def current_from_fields(e_left, e_right):
    return eps * mu / (2 * L) * (e_right**2 - e_left**2)


def run_sheets(start, t_end, steps, diff=0.0):
    """Move equal charged sheets (ordered in x) in a shorted film.

    Sheets that reach an electrode stay there and no longer act on the film.
    Diffusion uses the density gradient between neighbouring sheets, with
    zero gradient at a contact and a free edge at an unreached electrode.
    """
    x = np.array(start, dtype=float)
    n = len(x)
    charge = Q / n
    rank = np.arange(n) + 0.5
    dt = t_end / steps
    plane = 0.5 * L

    def velocity(trial):
        y = np.clip(trial, 0.0, L)
        active = (y > 0) & (y < L)
        field = charge / eps * (rank - np.sum(1 - y / L))
        v = mu * field
        if diff > 0:
            both = active[1:] & active[:-1]
            inverse = np.zeros(n - 1)
            inverse[both] = 1 / np.diff(y)[both]
            spread = np.zeros(n)
            spread[1:] += inverse
            spread[:-1] -= inverse
            where = np.flatnonzero(active)
            if len(where):
                spread[where[0]] = 0.0
                if where[-1] != n - 1:
                    spread[where[-1]] = 0.0
            v = v + diff * spread
        return np.where(active, v, 0.0)

    out = np.zeros((steps + 1, 5))
    for k in range(steps + 1):
        image = np.sum(1 - x / L)
        n_left = np.count_nonzero(x < plane)
        e_plane = charge / eps * (n_left - image)
        if k == 0:
            n_left_start, e_plane_start = n_left, e_plane
        crossed = charge * (n_left_start - n_left)
        at_left = np.count_nonzero(x <= 0)
        before_right = np.count_nonzero(x < L)
        out[k] = (charge / eps * (at_left - image),
                  charge / eps * (before_right - image),
                  eps * (e_plane - e_plane_start) + crossed,
                  charge * (before_right - at_left), x[-1])
        if k < steps:
            k1 = velocity(x)
            k2 = velocity(x + 0.5 * dt * k1)
            k3 = velocity(x + 0.5 * dt * k2)
            k4 = velocity(x + dt * k3)
            x = np.clip(x + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6, 0.0, L)
    return np.linspace(0, t_end, steps + 1), out.T


def shorted_field(x, rho):
    field = cumulative_trapezoid(rho, x, initial=0) / eps
    return field - trapezoid(field, x) / L


# Instantaneous law and centroid form, by quadrature on a falling ramp
grid = np.linspace(0, L, 20001)
for sign in (1, -1):
    ramp = sign * 2 * Q / L * (1 - grid / L)
    e_ramp = shorted_field(grid, ramp)
    direct = trapezoid(mu * np.abs(ramp) * e_ramp, grid) / L
    centroid = trapezoid(grid * ramp, grid) / trapezoid(ramp, grid)
    by_fields = sign * current_from_fields(e_ramp[0], e_ramp[-1])
    by_centroid = sign * mu * Q**2 * (centroid - L / 2) / (eps * L**2)
    assert abs(direct / by_fields - 1) < 1e-6
    assert abs(direct / by_centroid - 1) < 1e-6

# The law through time, for the same ramp made of sheets
u = (np.arange(600) + 0.5) / 600
film_time = eps * L / (mu * Q)
t, (e_l, e_r, passed, left_over, _) = run_sheets(
    L * (1 - np.sqrt(1 - u)), 5 * film_time, 2000)
integral = cumulative_trapezoid(current_from_fields(e_l, e_r), t, initial=0)
ramp_error = np.max(np.abs(integral - passed)) / np.max(np.abs(passed))
assert ramp_error < 0.01

# Mirror-symmetric profile: charge leaves, but no charge passes the circuit
w = 2 * u - 1
_, (_, _, sym_passed, sym_left, _) = run_sheets(
    L * (0.5 + 0.5 * np.sign(w) * np.abs(w)**0.6), 5 * film_time, 2000)
sym_peak = np.max(np.abs(sym_passed)) / Q
sym_lost = 1 - sym_left[-1] / Q
assert sym_peak < 1e-4 and sym_lost > 0.5

# Asymmetric profile with centred centroid: zero current only at the start
block_a = 0.2 * L * (np.arange(200) + 0.5) / 200
block_b = L * (0.6 + 0.2 * (np.arange(400) + 0.5) / 400)
_, (cen_l, cen_r, cen_passed, _, _) = run_sheets(
    np.concatenate([block_a, block_b]), 5 * film_time, 2000)
current_scale = mu * Q**2 / (eps * L)
assert abs(current_from_fields(cen_l[0], cen_r[0])) < 1e-6 * current_scale
assert cen_passed[-1] > 0.01 * Q

# Trapped charge breaks the law: uniform total charge, right half immobile
uniform = np.full_like(grid, Q / L)
e_uniform = shorted_field(grid, uniform)
mobile = np.where(grid < L / 2, uniform, 0.0)
trapped_current = trapezoid(mu * mobile * e_uniform, grid) / L
assert abs(current_from_fields(e_uniform[0], e_uniform[-1])) < 1e-6 * current_scale
assert abs(trapped_current) > 0.05 * current_scale


# Closed solution for a uniform layer that touches the left electrode
def layer_density(time):
    return rho0 / (1 + time / tau)


def layer_front(time):
    return depth / (1 - depth / (2 * L) * np.log(1 + time / tau))


def layer_fields(time):
    r, s = layer_density(time), layer_front(time)
    return -r * s * (L - s / 2) / (eps * L), r * s**2 / (2 * eps * L)


def layer_current(time):
    r, s = layer_density(time), layer_front(time)
    return -mu * r**2 * s**2 * (L - s) / (2 * eps * L**2)


t_stop = tau * (np.exp(2 * L / depth - 2) - 1)
q_end = (layer_density(t_stop) * L**2 - rho0 * depth**2) / (2 * L)
q_quad = quad(layer_current, 0, t_stop, epsabs=0, epsrel=1e-9, limit=200)[0]
assert abs(q_quad / q_end - 1) < 1e-7
j_start = layer_current(0.0)
e0_start, eL_start = layer_fields(0.0)

# Sheets against the closed solution, with and without diffusion
diffusion_shift = {}
for count, steps in ((400, 2160), (800, 4320)):
    start = depth * (np.arange(count) + 0.5) / count
    t, ideal = run_sheets(start, 1.5 * t_stop, steps)
    _, spread = run_sheets(start, 1.5 * t_stop, steps, diffusivity)
    diffusion_shift[count] = np.max(np.abs(spread[2] - ideal[2])) / abs(q_end)
before = t < t_stop
sheet_current = current_from_fields(ideal[0], ideal[1])
current_error = np.max(np.abs(
    sheet_current[before] - layer_current(t[before]))) / abs(j_start)
assert current_error < 0.01
arrival = t[np.argmax(ideal[4] >= L)]
assert abs(arrival / t_stop - 1) < 0.02
q_sheets = np.interp(t_stop, t, ideal[2])
assert abs(q_sheets / q_end - 1) < 0.01
after_stop = np.max(np.abs(ideal[2][~before] - q_sheets)) / abs(q_end)
assert after_stop < 0.01
q_remaining = layer_density(t_stop) * L
assert abs(np.interp(t_stop, t, ideal[3]) / q_remaining - 1) < 0.03
assert diffusion_shift[800] < 0.05
assert abs(diffusion_shift[800] - diffusion_shift[400]) < 0.003

# Field-assisted hopping: mobility mu*sinh(k*E)/(k*E), checked by quadrature
k_hop = hop_length / (2 * thermal_voltage)


def hop_primitive(field):
    return mu * (np.cosh(k_hop * field) - 1) / k_hop**2


def hop_integrand(x):
    field = e0_start + rho0 * x / eps
    return mu * np.sinh(k_hop * field) / k_hop * rho0 / L


j_hop = eps / L * (hop_primitive(eL_start) - hop_primitive(e0_start))
j_hop_direct = quad(hop_integrand, 0, depth, epsabs=0, epsrel=1e-10)[0]
assert abs(j_hop / j_hop_direct - 1) < 1e-7
hop_change = j_hop / j_start - 1

# Other neglected effects, at the largest field of the example
peak_field = abs(e0_start)
lowering = np.sqrt(const.e * peak_field / (4 * np.pi * eps))
richardson = 4 * np.pi * const.m_e * const.k**2 * const.e / const.h**3
barrier = lowering + thermal_voltage * np.log(
    richardson * temperature**2 / abs(j_start))
tunnel_exponent = 4 * np.sqrt(2 * const.m_e * (barrier * const.e)**3) / (
    3 * const.hbar * const.e * peak_field)
background_loss = 1 - np.exp(-t_stop * background_sigma / eps)
trap_lifetime = -t_stop / np.log(0.99)
assert peak_field < rough_breakdown and tunnel_exponent > 50

print("INPUTS (round model values)")
print(f"film thickness: {L*1e6:.1f} um")
print(f"initial depth of charged layer: {depth*1e6:.1f} um")
print(f"initial charge per area: {Q*NC_CM2:.1f} nC/cm2")
print(f"relative permittivity: {eps_rel:.2f}")
print(f"mobility: {mu*1e4:.1e} cm2/Vs")
print(f"temperature: {temperature:.0f} K")
print("START OF THE WORKED EXAMPLE")
print(f"initial charge density: {rho0:.1f} uC/cm3")
print(f"relaxation time tau: {tau:.2f} s")
print(f"field at left electrode: {e0_start*MV_CM:.4f} MV/cm")
print(f"field at right electrode: {eL_start*MV_CM:.4f} MV/cm")
print(f"initial current density: {j_start*PA_CM2:.2f} pA/cm2")
print("COURSE: t (s), front (um), E(0), E(L) (MV/cm), J (pA/cm2)")
for fraction in (0.05, 0.2, 0.5, 1.0):
    now = fraction * t_stop
    a, b = layer_fields(now)
    print(f"{now:.1f}, {layer_front(now)*1e6:.2f}, {a*MV_CM:.5f}, "
          f"{b*MV_CM:.5f}, {abs(layer_current(now))*PA_CM2:.4f} (size of J)")
print(f"stopping time t*: {t_stop:.1f} s = {t_stop/60:.2f} min")
print(f"stopping time from sheets: {arrival:.1f} s")
print(f"charge passed round the circuit: {q_end*NC_CM2:.3f} nC/cm2")
print(f"same from sheets: {q_sheets*NC_CM2:.3f} nC/cm2")
print(f"charge still in film at t*: {q_remaining*NC_CM2:.3f} nC/cm2")
print("TESTS WITH SHEETS")
print(f"ramp profile, largest error of law: {100*ramp_error:.3f} %")
print(f"layer, largest current error / initial J: {100*current_error:.3f} %")
print(f"symmetric profile, charge lost from film: {100*sym_lost:.1f} %")
print(f"symmetric profile, largest passed charge / Q: {sym_peak:.1e}")
print(f"centred asymmetric profile, passed charge / Q: {cen_passed[-1]/Q:.4f}")
print(f"uniform charge, right half trapped: J = {trapped_current*PA_CM2:.2f} pA/cm2")
print("NEGLECTED EFFECTS")
print(f"diffusion, change of passed charge: {100*diffusion_shift[800]:.3f} %")
print(f"its shift from 400 to 800 sheets: "
      f"{100*(diffusion_shift[800]-diffusion_shift[400]):.3f} % points")
print(f"hopping over {hop_length*1e9:.1f} nm, change of initial J: {100*hop_change:.2f} %")
print(f"background conductivity (chosen): {background_sigma/100:.1e} S/cm")
print(f"share relaxed by it, for charge that stays in the film until t*: {100*background_loss:.2f} %")
print(f"breakdown field (rough): {rough_breakdown*MV_CM:.1f} MV/cm")
print(f"largest field / breakdown field: {peak_field/rough_breakdown:.3f}")
print(f"barrier where free-electron Richardson injection (upper bound, with image-force lowering) equals initial J: {barrier:.2f} eV")
print(f"tunnelling exponent at that barrier: {tunnel_exponent:.0f}")
print(f"trapping lifetime for 1 % loss of charge that would stay in the film until t*: {trap_lifetime/3600:.1f} h")
print("every check passed")
```

Running it gives:

```
INPUTS (round model values)
film thickness: 25.0 um
initial depth of charged layer: 10.0 um
initial charge per area: 50.0 nC/cm2
relative permittivity: 2.10
mobility: 1.0e-10 cm2/Vs
temperature: 350 K
START OF THE WORKED EXAMPLE
initial charge density: 50.0 uC/cm3
relaxation time tau: 37.19 s
field at left electrode: -0.2151 MV/cm
field at right electrode: 0.0538 MV/cm
initial current density: -161.34 pA/cm2
COURSE: t (s), front (um), E(0), E(L) (MV/cm), J (pA/cm2)
35.5, 11.55, -0.12220, 0.03670, 50.5201 (size of J)
141.9, 14.59, -0.05767, 0.02375, 10.2704 (size of J)
354.9, 18.91, -0.02999, 0.01824, 2.1078 (size of J)
709.7, 25.00, -0.01674, 0.01674, 0.0000 (size of J)
stopping time t*: 709.7 s = 11.83 min
stopping time from sheets: 717.4 s
charge passed round the circuit: -6.888 nC/cm2
same from sheets: -6.888 nC/cm2
charge still in film at t*: 6.223 nC/cm2
TESTS WITH SHEETS
ramp profile, largest error of law: 0.181 %
layer, largest current error / initial J: 0.334 %
symmetric profile, charge lost from film: 86.0 %
symmetric profile, largest passed charge / Q: 6.6e-16
centred asymmetric profile, passed charge / Q: 0.0962
uniform charge, right half trapped: J = -67.23 pA/cm2
NEGLECTED EFFECTS
diffusion, change of passed charge: 0.206 %
its shift from 400 to 800 sheets: -0.005 % points
hopping over 1.0 nm, change of initial J: 1.13 %
background conductivity (chosen): 1.0e-18 S/cm
share relaxed by it, for charge that stays in the film until t*: 0.38 %
breakdown field (rough): 1.0 MV/cm
largest field / breakdown field: 0.215
barrier where free-electron Richardson injection (upper bound, with image-force lowering) equals initial J: 1.30 eV
tunnelling exponent at that barrier: 470
trapping lifetime for 1 % loss of charge that would stay in the film until t*: 19.6 h
every check passed
```
